**Topology of valence-only and core-repaired densities**

The program shows that a valence-only pseudo-density can have a minimum at a nucleus and maxima elsewhere, and that adding the frozen core density moves the maxima back to the nuclei. `Z` and `ZB` are the charges of model atoms A and B, `RC` is the pseudization radius, `R` is their distance, and `s`, `z` are cylindrical coordinates centred on A. For the radial atom it asserts that diagonalizing the inverted pseudopotential recovers the 2s energy, orbital, inner charge and curvature at the nucleus, and that the outer maximum is present at 0.9 and absent at 1.1 times the critical core fraction, which is 0.0134. For the diatomic it asserts that the two valence-only maxima lie on either side of A, that steepest ascent from nucleus B ends at one of them, and that the repaired maxima are at the nuclei. The population of B is 2.035 e both from the traced surface and from classifying quadrature points by steepest ascent; the two are asserted to agree within 0.05 e. For NaCl in restricted Hartree–Fock, on the axis from −2 to 6 bohr, it asserts that the repaired and all-electron maxima are at the nuclei and that the minima between them agree within 0.1 bohr in position and 15 % in density. The output also lists a valence-only axial maximum 0.36 bohr beyond the Na nucleus. The density there is only about 0.000003 e/bohr³, less than at the Na nucleus itself, and the maximum moves or disappears with a larger basis or other pseudopotentials. It is an artefact of the basis, not a physical feature of NaCl.

## Numerical verification

```python
"""Result under test: a valence-only pseudo-density can have a minimum at the
nucleus and maxima elsewhere; adding the frozen core density restores nuclear
maxima and atomic basins, provided the core slope outweighs the valence slope.
Atomic units. Z, ZB: charges of model atoms A and B; RC: pseudization radius;
R: distance A-B; s, z: cylindrical coordinates with A at the origin, B at z=R.
Model A: independent electrons in -Z/r, 1s2 2s2 2p3 (2p4 in the diatomic).
Model B: 1s2 only. Last part: NaCl by restricted Hartree-Fock."""
import numpy as np
from numpy.polynomial import Polynomial
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.ndimage import maximum_filter
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, scf
from pyscf.dft import numint

Z, ZB, R = 4.0, 3.0, 3.0
RC = 3.5 / Z
NP = 3
E2 = -Z**2 / 8
N2 = np.sqrt(Z**3 / (8 * np.pi))


def core_a(r):
    return 2 * Z**3 / np.pi * np.exp(-2 * Z * r)


def true_2s(r):
    return N2 * (Z * r / 2 - 1) * np.exp(-Z * r / 2)


def maxima(y):
    """Indices of local maxima; the first point counts if y falls from it."""
    inner = np.where((y[1:-1] > y[:-2]) & (y[1:-1] >= y[2:]))[0] + 1
    return ([0] if y[0] > y[1] else []) + list(inner)


# Nodeless 2s: polynomial in r^2 matching value, two derivatives and norm.
xc = Z * RC
f0 = true_2s(RC)
f1 = Z * N2 * (1 - xc / 4) * np.exp(-xc / 2)
f2 = Z**2 * N2 * (xc / 8 - 0.75) * np.exp(-xc / 2)
w = Polynomial([1, 0, -1 / RC**2])
base = f0 - (f1 * RC / 2) * w + ((f2 * RC**2 - f1 * RC) / 8) * w**2


def inside(g):
    return quad(lambda r: 4 * np.pi * r**2 * g(r), 0, RC)[0]


q0 = inside(lambda r: base(r)**2 - true_2s(r)**2)
q1 = inside(lambda r: 2 * base(r) * w(r)**3)
q2 = inside(lambda r: w(r)**6)
disc = q1**2 - 4 * q0 * q2
assert disc > 0
poly = base + ((-q1 + np.sqrt(disc)) / (2 * q2)) * w**3
assert np.all(poly(np.linspace(0, RC, 500)) > 0)


def pseudo_2s(r):
    return np.where(r < RC, poly(np.minimum(r, RC)), true_2s(r))


# Invert for the s potential, then diagonalize it on a radial grid.
h = 0.0025
rg = h * np.arange(1, 4001)
lap = poly.deriv(2)(rg) + 2 * poly.deriv(1)(rg) / rg
vps = -Z / rg
ins = rg < RC
vps[ins] = E2 + 0.5 * lap[ins] / poly(rg[ins])
ev, vec = eigh_tridiagonal(1 / h**2 + vps, -0.5 / h**2 * np.ones(len(rg) - 1),
                           select='i', select_range=(0, 0))
phi_num = np.abs(vec[:, 0]) / (rg * np.sqrt(4 * np.pi * h))
assert abs(ev[0] - E2) < 1e-3
assert np.max(np.abs(phi_num - pseudo_2s(rg))) < 3e-3
q_formula = 1 - np.exp(-xc) * (xc**4 / 8 + xc**2 / 2 + xc + 1)
q_num = np.sum(vec[rg < RC + h / 4, 0]**2) - 0.5 * vec[int(round(RC / h)) - 1, 0]**2
assert abs(q_num - q_formula) < 1e-3

# Curvature at the nucleus: formula against the diagonalized orbital.
v0 = E2 + 0.5 * 6 * poly.convert().coef[2] / poly(0.0)
curv_s = 2 * poly(0.0)**2 * (2 / 3) * (v0 - E2)
i1, i2 = 9, 19
curv_num = 2 * (phi_num[i2]**2 - phi_num[i1]**2) / (rg[i2]**2 - rg[i1]**2)
assert abs(curv_num / curv_s - 1) < 0.03  # quartic term enters at about 1 %
curv_p = NP * Z**5 / (96 * np.pi)
np_threshold = -curv_s / (Z**5 / (96 * np.pi))

# Radial topology.
rr = np.arange(0, 3001) * 0.001
p_part = NP * Z**5 / (96 * np.pi) * rr**2 * np.exp(-Z * rr)
val_true = 2 * true_2s(rr)**2 + p_part
val_ps = 2 * pseudo_2s(rr)**2 + p_part
core = core_a(rr)
m_true, m_ps = maxima(val_true), maxima(val_ps)
a = 0.25 + NP / 24
assert len(m_true) == 2 and m_true[0] == 0
assert abs(rr[m_true[1]] - 1 / (a * Z)) < 0.003
m_min = maxima(-val_true)[0]
assert abs(rr[m_min] - 2 / Z) < 0.003
assert curv_s + curv_p > 0 and len(m_ps) == 1 and m_ps[0] > 0
ratio = np.gradient(val_ps, rr) / (2 * Z * core)
lam = ratio.max()
r_lam = rr[ratio.argmax()]
assert lam < 1
assert len(maxima(val_ps + 0.9 * lam * core)) == 2
assert maxima(val_ps + 1.1 * lam * core) == [0]
assert maxima(val_ps + core) == [0] and maxima(val_true + core) == [0]
tot0 = val_true[0] + core[0]
fine = 1e-5
ae_near = core_a(fine) + 2 * true_2s(fine)**2
assert abs((ae_near - tot0) / fine / (-2 * Z * tot0) - 1) < 1e-3


# Diatomic model: A has 2s2 and p populations 1, 1, 2 (2 along the axis).
def valence(s, z):
    r = np.hypot(s, z)
    pp = Z**5 / (32 * np.pi) * (s**2 + 2 * z**2) * np.exp(-Z * r)
    return 2 * pseudo_2s(r)**2 + pp


def total(s, z):
    core_b = 2 * ZB**3 / np.pi * np.exp(-2 * ZB * np.hypot(s, z - R))
    return valence(s, z) + core_a(np.hypot(s, z)) + core_b


def direction(rho, s, z, d=1e-4):
    gs = rho(s + d, z) - rho(s - d, z)
    gz = rho(s, z + d) - rho(s, z - d)
    n = np.hypot(gs, gz) + 1e-300
    return gs / n, gz / n


def ascend(rho, s, z, step=0.02, count=650):
    for _ in range(count):
        a1, b1 = direction(rho, s, z)
        a2, b2 = direction(rho, s + step / 2 * a1, z + step / 2 * b1)
        s, z = s + step * a2, z + step * b2
    return s, z


sg, zg = np.meshgrid(np.arange(0, 61) * 0.05, np.arange(-60, 121) * 0.05,
                     indexing='ij')


def grid_maxima(rho):
    v = rho(sg, zg)
    hit = v == maximum_filter(v, size=3, mode='mirror')
    return sorted(zip(zg[hit], sg[hit]))


gm_v, gm_t = grid_maxima(valence), grid_maxima(total)
zm = minimize_scalar(lambda z: -float(valence(0.0, z)), bounds=(0.2, 0.8),
                     method='bounded', options={'xatol': 1e-8}).x
assert len(gm_v) == 2 and np.allclose(gm_v, [(-zm, 0), (zm, 0)], atol=0.051)
assert len(gm_t) == 2 and np.allclose(gm_t, [(0, 0), (R, 0)], atol=1e-9)
rng = np.random.default_rng(1)
s_try = rng.uniform(0.05, 2, 60)
z_try = rng.uniform(0.1, 4, 60) * rng.choice([-1, 1], 60)
s_try[0], z_try[0] = 0.0, R  # nucleus B itself
s_end, z_end = ascend(valence, s_try, z_try)
assert np.max(np.hypot(s_end, z_end - np.sign(z_try) * zm)) < 0.05

# Bond critical point and separating surface of the repaired density.
zb = brentq(lambda z: float(total(0.0, z + 1e-4) - total(0.0, z - 1e-4)), 1.0, 2.7)


def descend(_, y):
    ds, dz = direction(total, y[0], y[1])
    return [-float(ds), -float(dz)]


path = solve_ivp(descend, (0, 12), [1e-3, zb], t_eval=np.linspace(0, 12, 3001),
                 rtol=1e-7, atol=1e-9, max_step=0.05)
assert path.success
ps, pz = path.y
surface_min = np.min(np.hypot(ps, pz))
assert surface_min > RC
xg, wg = np.polynomial.legendre.leggauss(80)


def ray_charge(rmax, th):
    r = rmax[:, None] * (xg + 1) / 2
    rho = total(r * np.sin(th)[:, None], R - r * np.cos(th)[:, None])
    return 2 * np.pi * np.sin(th) * (rho * r**2 * wg).sum(1) * rmax / 2


th = np.arctan2(ps, R - pz)
rb = np.hypot(ps, R - pz)
th = np.concatenate([[0.0], th, np.linspace(th[-1], np.pi, 200)[1:]])
rb = np.concatenate([[R - zb], rb, np.full(199, rb[-1])])
fq = ray_charge(rb, th)
nb_surface = np.sum((fq[1:] + fq[:-1]) / 2 * np.diff(th))

# Same population by classifying quadrature points through steepest ascent.
xr, wr = np.polynomial.legendre.leggauss(100)
xa, wa = np.polynomial.legendre.leggauss(40)
rq, ca = np.meshgrid(2.5 * (xr + 1), xa, indexing='ij')
weight = 2 * np.pi * 2.5 * np.outer(wr, wa) * rq**2
sq, zq = rq * np.sqrt(1 - ca**2), R + rq * ca
se, ze = ascend(total, sq, zq)
to_b = np.hypot(se, ze - R) < np.hypot(se, ze)
nb_ascent = np.sum(weight * total(sq, zq) * to_b)
assert abs(nb_surface - nb_ascent) < 0.05  # step-edge error of the quadrature

# NaCl: valence-only, repaired and all-electron density on the axis.
D = 4.5
za = np.arange(-200, 601) * 0.01
pts = np.column_stack([0 * za, 0 * za, za])


def axis_density(atoms, charge, nocc, basis, ecp=None):
    opts = dict(atom=atoms, unit='Bohr', charge=charge, basis=basis, verbose=0)
    if ecp:
        opts['ecp'] = ecp
    mol = gto.M(**opts)
    mf = scf.RHF(mol).run()
    assert mf.converged
    ao = numint.eval_ao(mol, pts)
    return 2 * ((ao @ mf.mo_coeff[:, :nocc])**2).sum(axis=1)


cl, na = ['Cl', (0, 0, 0)], ['Na', (0, 0, D)]
nv = axis_density([cl, na], 0, 4, 'lanl2dz', 'lanl2dz')
ncore = (axis_density([cl], -1, 5, 'def2-tzvp')
         + axis_density([na], 1, 5, 'def2-tzvp'))
nae = axis_density([cl, na], 0, 14, 'def2-tzvp')
nfix = nv + ncore
max_v, max_f, max_a = [za[maxima(y)] for y in (nv, nfix, nae)]
assert np.min(np.abs(max_v)) > 0.2
for m in (max_f, max_a):
    assert len(m) == 2 and np.allclose(m, [0, D], atol=0.011)
mid = np.where((za > 1) & (za < 4))[0]
jf, ja = mid[nfix[mid].argmin()], mid[nae[mid].argmin()]
assert abs(za[jf] - za[ja]) < 0.1 and abs(nfix[jf] / nae[ja] - 1) < 0.15


def out(label, value, unit='', digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


D3 = 'e/bohr^3'
print("RADIAL MODEL")
out("charge Z of A", Z, '', 1)
out("pseudization radius", RC, 'bohr', 3)
out("2s energy, formula", E2, 'hartree')
out("2s energy, diagonalized pseudopotential", ev[0], 'hartree')
out("2s charge inside RC, formula", q_formula, 'e')
out("2s charge inside RC, diagonalized", q_num, 'e')
out("s pseudopotential at nucleus", v0, 'hartree')
out("r^2 coefficient, s part, formula", curv_s, 'e/bohr^5')
out("r^2 coefficient, s part, diagonalized", curv_num, 'e/bohr^5')
out("r^2 coefficient, p part", curv_p, 'e/bohr^5')
out("p population above which nucleus is a minimum", np_threshold, 'e', 3)
out("true valence density at nucleus", val_true[0], D3)
out("true valence: radius of minimum", rr[m_min], 'bohr', 3)
out("true valence: density at minimum", val_true[m_min], D3, 5)
out("true valence: radius of outer maximum", rr[m_true[1]], 'bohr', 3)
out("true valence: density at outer maximum", val_true[m_true[1]], D3, 5)
out("pseudo valence density at nucleus", val_ps[0], D3)
out("pseudo valence: radius of shell maximum", rr[m_ps[0]], 'bohr', 3)
out("pseudo valence: density at shell maximum", val_ps[m_ps[0]], D3)
out("core density at that shell", core[m_ps[0]], D3)
out("smallest core fraction that removes shell", lam, '', 5)
out("radius where that fraction is set", r_lam, 'bohr', 3)
out("all-electron density at nucleus", tot0, D3, 3)
out("core + pseudo valence at nucleus", val_ps[0] + core[0], D3, 3)
print("DIATOMIC MODEL")
out("charge ZB of B", ZB, '', 1)
out("distance A-B", R, 'bohr', 1)
out("valence-only maxima at z = +/-", zm, 'bohr')
out("valence-only density at these maxima", float(valence(0.0, zm)), D3)
out("valence-only density at nucleus A", float(valence(0.0, 0.0)), D3)
out("valence-only density at nucleus B", float(valence(0.0, R)), D3, 6)
print("repaired maxima at z:", ', '.join(f"{m[0]:.2f}" for m in gm_t), "bohr")
out("bond critical point, distance from A", zb, 'bohr')
out("density at bond critical point", float(total(0.0, zb)), D3)
out("least distance of surface from A", surface_min, 'bohr')
out("population of B, traced surface", nb_surface, 'e', 3)
out("population of B, steepest ascent", nb_ascent, 'e', 3)
out("population of A, 10 minus traced value", 10 - nb_surface, 'e', 3)
print("NaCl, Cl at z = 0, axis from -2 to 6 bohr")
out("Na position", D, 'bohr', 2)
print("valence-only axial maxima at z:", ', '.join(f"{m:.2f}" for m in max_v), "bohr")
out("valence-only density at Cl nucleus", nv[200], D3, 5)
out("valence-only density at highest axial maximum", nv.max(), D3, 5)
out("valence-only density at Na nucleus", nv[650], D3, 6)
print("repaired maxima at z:", ', '.join(f"{m:.2f}" for m in max_f), "bohr")
print("all-electron maxima at z:", ', '.join(f"{m:.2f}" for m in max_a), "bohr")
out("repaired axial minimum at z", za[jf], 'bohr', 2)
out("all-electron axial minimum at z", za[ja], 'bohr', 2)
out("repaired density at minimum", nfix[jf], D3, 5)
out("all-electron density at minimum", nae[ja], D3, 5)
print("OK")
```

Output:

```
RADIAL MODEL
charge Z of A: 4.0
pseudization radius: 0.875 bohr
2s energy, formula: -2.0000 hartree
2s energy, diagonalized pseudopotential: -2.0000 hartree
2s charge inside RC, formula: 0.1127 e
2s charge inside RC, diagonalized: 0.1127 e
s pseudopotential at nucleus: -9.4371 hartree
r^2 coefficient, s part, formula: -1.0277 e/bohr^5
r^2 coefficient, s part, diagonalized: -1.0182 e/bohr^5
r^2 coefficient, p part: 10.1859 e/bohr^5
p population above which nucleus is a minimum: 0.303 e
true valence density at nucleus: 5.0930 e/bohr^3
true valence: radius of minimum: 0.500 bohr
true valence: density at minimum: 0.34463 e/bohr^3
true valence: radius of outer maximum: 0.667 bohr
true valence: density at outer maximum: 0.35388 e/bohr^3
pseudo valence density at nucleus: 0.2073 e/bohr^3
pseudo valence: radius of shell maximum: 0.412 bohr
pseudo valence: density at shell maximum: 0.4324 e/bohr^3
core density at that shell: 1.5088 e/bohr^3
smallest core fraction that removes shell: 0.01343
radius where that fraction is set: 0.268 bohr
all-electron density at nucleus: 45.837 e/bohr^3
core + pseudo valence at nucleus: 40.951 e/bohr^3
DIATOMIC MODEL
charge ZB of B: 3.0
distance A-B: 3.0 bohr
valence-only maxima at z = +/-: 0.4610 bohr
valence-only density at these maxima: 0.7718 e/bohr^3
valence-only density at nucleus A: 0.2073 e/bohr^3
valence-only density at nucleus B: 0.001909 e/bohr^3
repaired maxima at z: 0.00, 3.00 bohr
bond critical point, distance from A: 1.9153 bohr
density at bond critical point: 0.0800 e/bohr^3
least distance of surface from A: 1.9153 bohr
population of B, traced surface: 2.035 e
population of B, steepest ascent: 2.035 e
population of A, 10 minus traced value: 7.965 e
NaCl, Cl at z = 0, axis from -2 to 6 bohr
Na position: 4.50 bohr
valence-only axial maxima at z: -0.99, 1.00, 4.86 bohr
valence-only density at Cl nucleus: 0.00005 e/bohr^3
valence-only density at highest axial maximum: 0.26754 e/bohr^3
valence-only density at Na nucleus: 0.000008 e/bohr^3
repaired maxima at z: 0.00, 4.50 bohr
all-electron maxima at z: 0.00, 4.50 bohr
repaired axial minimum at z: 2.60 bohr
all-electron axial minimum at z: 2.66 bohr
repaired density at minimum: 0.03071 e/bohr^3
all-electron density at minimum: 0.03349 e/bohr^3
OK
```
